\section*{Mass variance and the Klemens model for Mg2Si0.5Sn0.5}

\section*{Question}

I am working on the lattice thermal conductivity of the silicide alloy $\mathrm{Mg_2Si_{0.5}Sn_{0.5}}$. The exercise asks for the mass variance on the silicon--tin sublattice, said to be about 0.38, and then for the alloy suppression from the Klemens model,
\[
\frac{\kappa}{\kappa_0}=\frac{\arctan u}{u},\qquad
u^2=\frac{\pi^2\theta_D V\kappa_0\Gamma}{hv^2}.
\]
I have rough inputs: lattice constants 0.635 nm for $\mathrm{Mg_2Si}$ and 0.676 nm for $\mathrm{Mg_2Sn}$, a Debye velocity $v=4.2$ km/s, and $\kappa_0=7$ W/(m K) at 300 K for a crystal without disorder.

I am stuck on $V$. If I set $\Gamma=0.38$ and take $V$ as the volume per atom, I get 1.99 W/(m K). If I take the volume of the primitive cell, I get 1.44 W/(m K). The magnesium atoms are not disordered, so I left them out of $\Gamma$. Which volume is right, where does the formula come from, and how far can I trust the result?

\section*{Answer}

Neither combination is right. The sublattice variance is indeed 0.38, but it is not yet the $\Gamma$ of the Klemens model. Magnesium has no mass disorder, yet it moves with the wave and carries part of its inertia, so it belongs in $\Gamma$. Once it is included, there is one $\Gamma$ for the atomic volume and another for the cell volume, and both give the same scattering rate.

\subsection*{The sublattice variance}

Let X denote a site holding Si or Sn, with tin fraction $x$. The mean mass there is $M_X=(1-x)M_{\rm Si}+xM_{\rm Sn}$. The deviations from it are $M_{\rm Si}-M_X=-x\,\Delta$ and $M_{\rm Sn}-M_X=(1-x)\Delta$, where $\Delta=M_{\rm Sn}-M_{\rm Si}$. The relative variance is therefore
\[
g=\frac{(1-x)x^2\Delta^2+x(1-x)^2\Delta^2}{M_X^2}
=x(1-x)\frac{\Delta^2}{M_X^2}.
\]
With masses 28.085 u and 118.710 u and $x=0.5$, $M_X=73.40$ u and
\[
g=\frac14\left(\frac{90.625}{73.40}\right)^2=0.381 .
\]

\subsection*{How mass disorder scatters a phonon}

Assume random site occupation and force constants that do not depend on the occupant. Write the mass on X site $j$ as $M_X(1+\epsilon_j)$, so that $\langle\epsilon_j\rangle=0$ and $\langle\epsilon_j^2\rangle=g$; on Mg sites $\epsilon=0$. If each displacement is multiplied by the square root of the mean mass of its site, the equation of motion becomes
\[
Dy=\omega^2(1+\epsilon)y
\quad\Longrightarrow\quad
(D+W)y=\omega^2y,\qquad W=-\omega^2\epsilon .
\]
Here $D$ is the dynamical matrix of the ordered crystal with mean masses. Its modes have amplitude $\mathbf e_b(\mathbf q s)e^{i\mathbf q\cdot\mathbf R}/\sqrt N$ on site $b$ of the cell at $\mathbf R$, with $N$ cells, branch $s$ and $\sum_b|\mathbf e_b|^2=1$.

The first-order shift of $\omega^2$ averages to zero. The second-order shift is
\[
\Lambda=\sum_{\mathbf q's'}\frac{\langle|W_{\mathbf q s,\mathbf q's'}|^2\rangle}{\omega^2-\omega'^2+i0}.
\]
Since different sites are uncorrelated, the $N$ X sites contribute separately to the average:
\[
\langle|W|^2\rangle=\frac{\omega^4g}{N}\,
|\mathbf e_X^*(\mathbf qs)\cdot\mathbf e_X(\mathbf q's')|^2 .
\]
A small shift $\Lambda$ of $\omega^2$ shifts $\omega$ by $\Lambda/2\omega$. With time factor $e^{-i\omega t}$ the energy, being quadratic in the amplitude, decays at the rate $1/\tau=-\mathrm{Im}\,\Lambda/\omega$. Using $\mathrm{Im}\,(z+i0)^{-1}=-\pi\delta(z)$ and $\delta(\omega^2-\omega'^2)=\delta(\omega-\omega')/2\omega$,
\begin{equation}
\frac1\tau=\frac{\pi}{2}\,\omega^2\,\frac gN\sum_{\mathbf q's'}
|\mathbf e_X^*(\mathbf qs)\cdot\mathbf e_X(\mathbf q's')|^2\,\delta(\omega-\omega').
\label{rate}
\end{equation}
This is the Born, or leading-order, result. Each X site is a centre of inversion of the mean crystal, so the scattering strength is the same for $\mathbf q'$ and $-\mathbf q'$. Hence there is no forward excess, and the decay rate is also the rate at which the heat current relaxes.

\subsection*{Where magnesium enters}

In a long acoustic wave all atoms of a cell share one displacement. After the mass scaling, site $b$ has an amplitude proportional to $\sqrt{M_b}$, and normalization gives
\[
|\mathbf e_X|^2=\frac{M_X}{M_{\rm cell}},\qquad M_{\rm cell}=2M_{\rm Mg}+M_X .
\]
In the Debye model the three branches have one velocity $v$. For each $\mathbf q'$ their polarization vectors form an orthonormal triad, so the squared projections of the incoming polarization add to one. What remains is the density of states of a single branch per cell,
\[
\frac1N\sum_{\mathbf q'}\delta(\omega-vq')
=\frac{V_{\rm cell}}{(2\pi)^3}\,\frac{4\pi(\omega/v)^2}{v}
=\frac{V_{\rm cell}\,\omega^2}{2\pi^2v^3}.
\]
Putting both into Eq.~(\ref{rate}),
\begin{equation}
\frac1\tau=A\omega^4,\qquad
A=\frac{V_{\rm cell}\Gamma_{\rm cell}}{4\pi v^3},\qquad
\Gamma_{\rm cell}=\left(\frac{M_X}{M_{\rm cell}}\right)^2g .
\label{A}
\end{equation}
So $\Gamma_{\rm cell}$ is the relative variance of the mass of a whole formula unit.

For a description per atom, let $\Omega=V_{\rm cell}/3$ and $\bar M=M_{\rm cell}/3$. Then
\[
V_{\rm cell}\Gamma_{\rm cell}
=3\Omega\,\frac{M_X^2}{9\bar M^2}\,g=\Omega\Gamma,
\qquad
\Gamma=\frac13\left(\frac{M_X}{\bar M}\right)^2g .
\]
With $M_{\rm Mg}=24.305$ u, $\bar M=40.67$ u and $M_{\rm cell}=122.0$ u, so that
\[
\Gamma=1.086\times0.381=0.414,\qquad \Gamma_{\rm cell}=0.138 .
\]

Two limits show what the weight does. If Mg were massless, $\Gamma_{\rm cell}$ would equal $g$, and your second choice, 0.38 with the cell volume, would give the right rate. If Mg were very heavy, the mass of the cell would hardly fluctuate and $\Gamma$ would vanish, however large $g$ was.

Your first choice comes close because the factor 1.086 happens to be near one. The weight equals one when $\sqrt3M_X=2M_{\rm Mg}+M_X$, that is, at $M_X=2M_{\rm Mg}/(\sqrt3-1)\approx66$ u, not far from 73 u. Other compositions are less kind. At $x=0.1$ the variance is $g=0.536$ but the weight is 0.563, giving $\Gamma=0.302$. At $x=0.9$, $g=0.0615$ and the weight is 1.44, giving $\Gamma=0.0885$.

\subsection*{From the rate to the conductivity}

Assume that Umklapp scattering has the rate $B\omega^2$, that the rates add, and that every mode has the classical heat capacity $k_B$. The three branches have the density of states $3\omega^2/(2\pi^2v^3)$ per volume, so the kinetic formula gives
\[
\kappa=\frac13\int_0^{\omega_D}\frac{3k_B\omega^2}{2\pi^2v^3}\,
\frac{v^2}{A\omega^4+B\omega^2}\,d\omega
=\frac{k_B}{2\pi^2v}\int_0^{\omega_D}\frac{d\omega}{B+A\omega^2}.
\]
Without disorder, $\kappa_0=k_B\omega_D/(2\pi^2vB)$. This $\kappa_0$ belongs to a hypothetical ordered crystal with the mean properties of the alloy. With disorder, set $z=\omega/\omega_D$ and $u^2=A\omega_D^2/B$:
\begin{equation}
\frac{\kappa}{\kappa_0}=\int_0^1\frac{dz}{1+u^2z^2}=\frac{\arctan u}{u}.
\label{klemens}
\end{equation}
To find $u$, eliminate $B$ in favour of $\kappa_0$ and insert $A=\Omega\Gamma/(4\pi v^3)$:
\[
u^2=\frac{2\pi^2v\kappa_0A\omega_D}{k_B}
=\frac{\pi\kappa_0\Omega\Gamma\omega_D}{2v^2k_B}
=\frac{\pi^2\theta_D\Omega\kappa_0\Gamma}{hv^2}.
\]
The last step uses $\omega_D=k_B\theta_D/\hbar=2\pi k_B\theta_D/h$. This is your formula, with $V=\Omega$ and the weighted $\Gamma$.

\subsection*{The numbers at 300 K}

The mean lattice constant is 0.6555 nm. The cubic cell holds 12 atoms, so $\Omega=(0.6555\ {\rm nm})^3/12=0.02347\ {\rm nm}^3$. Counting all vibrational modes of the crystal,
\[
\omega_D=v\left(\frac{6\pi^2}{\Omega}\right)^{1/3}=57.2\ {\rm rad/ps},
\qquad \theta_D=437\ {\rm K}.
\]
In SI units,
\[
u^2=\frac{\pi(7.0)(2.347\times10^{-29})(0.4138)(5.718\times10^{13})}
{2(4200)^2(1.381\times10^{-23})}=25.1,
\]
so $u=5.01$ and $\arctan u=1.374$. Hence
\[
\frac{\kappa}{\kappa_0}=\frac{1.374}{5.01}=0.274,\qquad
\kappa=1.92\ {\rm W/(m\,K)} .
\]
In this model alloying removes about 73\% of the lattice conductivity.

Your 1.99 W/(m K) is only 4\% higher, although its $\Gamma$ is 8\% too small. The reason is the weak dependence on $\Gamma$. Since $u\propto\Gamma^{1/2}$, Eq.~(\ref{klemens}) gives
\[
\frac{d\ln\kappa}{d\ln\Gamma}
=\frac12\left[\frac{u}{(1+u^2)\arctan u}-1\right]=-0.43
\]
at $u=5.01$. Your other value, 1.44 W/(m K), is 25\% below 1.92 W/(m K), because it treats the whole cell as if it had the relative mass fluctuation of the X site alone. That makes the defect rate 2.8 times too large; the lower Debye cutoff that comes with the cell volume offsets part of the error.

\subsection*{Which phonons are suppressed}

The integrand of Eq.~(\ref{klemens}) is the heat carried per unit frequency. In the ordered crystal it is flat, so half the heat flows below $\omega_D/2$. In the alloy, the fraction carried below $z$ is $\arctan(uz)/\arctan u$, which reaches one half at
\[
z_{1/2}=\frac{\tan(\frac12\arctan u)}{u}=0.164 .
\]
Within the Debye model the disorder reduces the contribution at the cutoff by $1+u^2\approx26$ and leaves the longest waves almost untouched. The second statement holds for the real crystal too. The first does not, because its highest modes move mainly magnesium, which carries no mass disorder.

For weak disorder $\arctan u/u\approx1-u^2/3$, and the loss is proportional to $\Gamma$. For strong disorder $\arctan u\to\pi/2$, so $\kappa\to\pi\kappa_0/(2u)\propto(\kappa_0/\Gamma)^{1/2}$. At $u=5.01$ this limiting form gives 2.20 W/(m K), 14\% above the full formula, so the alloy is near the strong limit but not in it.

\subsection*{A hotter alloy}

Thermoelectric use of these alloys reaches several hundred degrees above room temperature. Suppose $\kappa_0\propto1/T$, as for an Umklapp rate proportional to $T$, and hold $v$, $\Omega$ and $\Gamma$ fixed. At 700 K, $\kappa_0=3.00$ W/(m K) and
\[
u=5.01\sqrt{\frac{300}{700}}=3.28,\qquad
\frac{\kappa}{\kappa_0}=0.389,\qquad \kappa=1.17\ {\rm W/(m\,K)} .
\]
The alloy lattice still conducts less heat than at 300 K, but the relative benefit of alloying has shrunk. Umklapp scattering has grown while the defect rate has stayed the same. Between the two temperatures $\kappa_0$ falls by a factor 2.33 and $\kappa$ by 1.65.

\subsection*{How far to trust the result}

Each estimate below changes one assumption at 300 K and keeps $\kappa_0=7$ W/(m K). They are separate measures of model uncertainty, not corrections to be added. Where an integral has no simple closed form I evaluated it by Gauss--Legendre quadrature.

\paragraph{Cutoff.} The scattering rate does not care whether you count per atom or per cell, but the Debye cutoff does. Counting all modes treats the optical branches as a continuation of the acoustic ones. Counting acoustic modes alone means using $V_{\rm cell}$ and $\Gamma_{\rm cell}$ throughout. At fixed $V\Gamma$ and $\kappa_0$, $u^2\propto\omega_D\propto V^{-1/3}$, so $u$ drops to $5.01/3^{1/6}=4.17$ and $\kappa$ rises to 2.24 W/(m K). This is the legitimate form of your cell-volume calculation. Both choices extend the linear dispersion and the long-wave mass weight up to the cutoff, where neither holds accurately. The other estimates in this section do not cover that error, and it can be the largest of all. In the lattice the upper acoustic modes move mainly the X atoms and are scattered more than $A\omega^4$ implies, while the highest modes move mainly magnesium and are hardly scattered at all. Simple central-spring models of the antifluorite lattice, scaled to the same $v$ and $\kappa_0$ and evaluated with Eq.~(\ref{rate}), give about 2.4 to 3.2 W/(m K), depending on the spring constants. They are not fits to the real spectrum, but they show the likely sign and size of the error.

\paragraph{Born approximation.} From $\omega_D^3=6\pi^2v^3/\Omega$, the defect rate divided by the frequency at the cutoff is
\[
A\omega_D^3=\frac{3\pi}{2}\Gamma=1.95 .
\]
Such a mode would decay within a fraction of its period, so it is no longer a well-defined phonon and leading-order scattering theory fails there. Forbidding lifetimes shorter than half a period, $\tau\ge\pi/\omega$, raises $\kappa$ to 2.31 W/(m K). The floor acts above $0.52\,\omega_D$, on 86\% of the Debye modes, which carry 12\% of the heat in Eq.~(\ref{klemens}). Much of this large rate comes from extending $A\omega^4$ to the cutoff, so the effect may be much smaller with a real spectrum. The floor is a plausible estimate, not a theory of strong disorder.

\paragraph{Normal processes.} Collisions that conserve crystal momentum do not resist the heat flow directly, but they redistribute it among modes. Let $\tau_N^{-1}$ be their rate, $\tau_R^{-1}$ the sum of the Umklapp and defect rates, and $\tau_c^{-1}=\tau_N^{-1}+\tau_R^{-1}$. The Callaway formula replaces $\int\omega^2\tau\,d\omega$ by
\[
\int\omega^2\tau_c\,d\omega+
\frac{\left(\int\omega^2\tau_c\tau_N^{-1}\,d\omega\right)^2}
{\int\omega^2\tau_c\tau_N^{-1}\tau_R^{-1}\,d\omega}.
\]
Take normal and Umklapp rates both equal to $B'\omega^2$. In the ordered crystal the two terms are $\omega_D/(2B')$ and $(\omega_D^3/6)^2/(B'\omega_D^5/10)=5\omega_D/(18B')$, with sum $7\omega_D/(9B')$. Keeping $\kappa_0$ fixed therefore requires $B'=7B/9$. With the defects restored, $\kappa=1.51$ W/(m K), a fall of 22\%. The equal rates are an assumption chosen to show the size of the effect.

\paragraph{Size and stiffness disorder.} Si and Sn also differ in size. Half the difference of the lattice constants is 3.13\% of their mean. A simple phenomenological form adds $\frac13(M_X/\bar M)^2\varepsilon(0.0313)^2$ to $\Gamma$, where $\varepsilon$ stands for both local strain and altered force constants. For a rough $\varepsilon=50$ the addition is 0.053, and $\kappa$ falls to 1.82 W/(m K).

\paragraph{Heat capacity.} At 300 K the temperature is below $\theta_D$. Replacing $k_B$ by $k_B(y/\sinh y)^2$, with $y=\hbar\omega/2k_BT$, and readjusting $B$ to keep $\kappa_0$ gives 1.95 W/(m K), a change below 2\%.

\subsection*{Comparison with the real material}

The velocity, lattice constants and $\kappa_0$ are rough typical values for this alloy system. Measured lattice conductivities near this composition are roughly 2 W/(m K) at room temperature. The model lands in that region, but the agreement does not confirm its details. Separate changes of assumption within the Debye picture span 1.5 to 2.3 W/(m K), and a realistic dispersion can push the value higher. The inputs matter too: $\kappa_0$ from 6 to 9 W/(m K) gives 1.76 to 2.21, and $v$ from 3.6 to 4.8 km/s gives 1.80 to 2.03. I would report $\kappa\approx2$ W/(m K) as the Klemens estimate, uncertain by some tens of percent. A thermoelectric leg is also doped, which breaks the assumption that the lattice carries all the heat. For a rough electrical conductivity $\sigma=1000$ S/cm and the Lorenz number of a degenerate electron gas, the electrons add
\[
\kappa_e=\frac{\pi^2}{3}\left(\frac{k_B}{e}\right)^2\sigma T
=0.73\ {\rm W/(m\,K)},
\]
bringing the model total to about 2.7 W/(m K). This is probably a high estimate: at usual doping levels the electrons are only partly degenerate, and if acoustic phonons dominate their scattering, the Lorenz number of a single parabolic band is lower by roughly 20 to 30\% for Seebeck coefficients of about 90 to 150 $\mu$V/K in magnitude, and by up to 39\% in the nondegenerate limit. The electronic part, calculated with a Lorenz number suited to the sample, must be subtracted from a measured total before it is compared with the Klemens result. Real samples may also separate into Si-rich and Sn-rich regions, which would break the assumption of random occupation; I have not estimated that effect.
